The density of maximum radiative efficiency in the ABC recombination model

Q: You describe recombination in a light emitter by three terms, An, Bn² and Cn³, and you say that the efficiency has a peak. Before I discuss any peak, tell me what n is and what is being divided by what.

A: Take an active layer in which electrons and holes have the same density n, uniform through the layer. Pairs disappear at the rate per unit volume

R(n) = An + Bn² + Cn³.

The first term is capture by traps, the second is emission of a photon by an electron and a hole, and the third is Auger recombination, in which a third carrier takes up the energy. I take A, B and C to be positive and independent of n. The radiative efficiency is the fraction of recombination events that produce a photon:

η(n) = Bn² / (An + Bn² + Cn³).

This is an internal efficiency. Whether the photon leaves the crystal, and whether every injected electron reaches the layer and stays there, are separate questions.

Q: Why should there be a maximum at all? The radiative term grows with n, so I would drive the device harder.

A: More light does come out, because Bn² keeps growing, but the fraction behaves differently. Divide numerator and denominator by n², which is allowed because n > 0:

η = B / (B + L),  L(n) = A/n + Cn.

L is the nonradiative rate divided by n². Its trap part falls with density and its Auger part rises. At low density A/n diverges and η goes to zero; at high density Cn diverges and η goes to zero again. Between these limits η is positive and continuous, so it has a maximum.

Q: That gives at least one maximum. There could be several, and a vanishing derivative would not tell me which is the highest.

A: No derivative is needed. Since B is constant, η is largest where L is smallest. Write the two parts of L as squares of √(A/n) and √(Cn). The product of these roots is √(AC), in which n has cancelled. Expanding the square of their difference gives

(√(A/n) − √(Cn))² = A/n − 2√(AC) + Cn,

and therefore

L(n) = 2√(AC) + (√(A/n) − √(Cn))².

The square is never negative, so L is at least 2√(AC). Equality requires √(A/n) = √(Cn), that is A = Cn², which has one positive solution:

n* = √(A/C).

Inserting the minimum of L gives the height of the peak:

η* = B / (B + 2√(AC)).

So the maximum is global and unique.

Q: The coefficient B is missing from n*. Surely a stronger radiative process should move the best density.

A: It raises the peak without moving it. The position is set by a balance between the two losses: A = Cn² means An = Cn³, so traps and Auger processes take equal shares there. If B is doubled at fixed A and C, η rises at every density, but the minimum of L stays where it was. This depends on B being constant in n, and we should return to that.

I also compared both formulas with a direct numerical search for the maximum of η, using 100 random sets of coefficients with A between 10⁵ and 10⁸ s⁻¹, B between 10⁻¹² and 10⁻⁹ cm³/s, and C between 10⁻³² and 10⁻²⁸ cm⁶/s. The largest relative difference was about 1×10⁻⁶ in position and 3×10⁻¹⁴ in height. The position is less sharp because a maximum is flat.

Q: What if one of the losses is absent? Your formula then gives η* = 1, which looks suspicious.

A: In that case there is no interior maximum. With A = 0,

η = B / (B + Cn),

which falls steadily with n and approaches one as n goes to zero. With C = 0,

η = B / (B + A/n),

which rises steadily and approaches one as n goes to infinity. The value one is a limit that no finite positive density reaches. This is why I required both A and C to be positive.

Q: How sharp is the peak? If it is narrow, the formula is of little use to someone who cannot set n precisely.

A: Measure density on a logarithmic scale from the peak, n = n*eᵘ. Using n* = √(A/C),

A/n = (A/n*)e⁻ᵘ = √(AC) e⁻ᵘ,
Cn = Cn*eᵘ = √(AC) eᵘ.

Their sum is L = 2√(AC) cosh u, so the whole curve is

η = B / (B + 2√(AC) cosh u).

It is symmetric in u: a density ten times too high costs as much as one ten times too low. Near the peak cosh u ≈ 1 + u²/2, so a small relative error in density enters only in second order.

The curve also shows what can be learned from its shape. If only relative densities are known, the coefficients enter through the single ratio B/√(AC). The peak height gives that ratio,

η*/(1 − η*) = B / (2√(AC)),

but it does not give A, B and C separately.

Q: In a laboratory one sets the current, not the density. Does the maximum survive that change?

A: Yes, if all the current feeds recombination in the layer. In steady state a layer of thickness d then carries the current density J = qdR(n), where q is the elementary charge. The derivative of R is A + 2Bn + 3Cn², which is positive, so each current corresponds to one density and the highest point of the curve is the same point. To find its current, insert n*:

An* = A√(A/C) = (A/C)√(AC),
B(n*)² = (A/C)B,
C(n*)³ = Cn*(A/C) = (A/C)√(AC).

Adding the three terms gives

J* = qd(A/C)(B + 2√(AC)).

Here B does appear. A stronger radiative process means that more current is needed to hold the same density.

Q: Then give me numbers for something that could be built.

A: Consider an infrared emitter with a GaAs layer 200 nm thick between barriers of wider gap, at 300 K. I take round values of roughly typical size: A = 10⁶ s⁻¹, B = 2×10⁻¹⁰ cm³/s and C = 4×10⁻³⁰ cm⁶/s. Then

√(AC) = √(4×10⁻²⁴) = 2×10⁻¹² cm³/s,
n* = √(10⁶ / 4×10⁻³⁰) = 5×10¹⁷ cm⁻³,
η* = 2×10⁻¹⁰ / (2×10⁻¹⁰ + 4×10⁻¹²) = 0.980.

In other units the density is 5×10⁻⁷ per cubic angstrom. The trap and Auger rates are each 5×10²³ cm⁻³/s, and the radiative rate is 5×10²⁵ cm⁻³/s. Their sum is 5.1×10²⁵ cm⁻³/s. With qd = 3.204×10⁻²⁴ C cm, the current density is

J* = 3.204×10⁻²⁴ × 5.1×10²⁵ ≈ 163 A/cm².

At one tenth or ten times the peak density, cosh u = (10 + 0.1)/2 = 5.05. Then L = 4×10⁻¹² × 5.05 = 2.02×10⁻¹¹ cm³/s, and η = 0.908 at both densities.

Q: You chose C conveniently. Auger coefficients are not known that well.

A: They are not, so look at how an error propagates. From the height formula,

1/η* − 1 = 2√(AC)/B.

With A and B held fixed, a fourfold increase in C doubles this loss ratio and halves n*. The peak moves to 2.5×10¹⁷ cm⁻³ and its height to 0.962. If C is four times smaller, the peak lies at 1×10¹⁸ cm⁻³ with height 0.990. The position is therefore uncertain by a factor of two either way, while the efficiency changes by at most about 0.02.

Q: You assumed uniform density and no thermal generation. Are those harmless?

A: For these numbers, yes. The carrier lifetime at the peak is

n*/R(n*) = 5×10¹⁷ / 5.1×10²⁵ s ≈ 9.8 ns.

With an assumed ambipolar diffusion constant of 10 cm²/s, carriers diffuse √(10 × 9.8×10⁻⁹) cm ≈ 3.1 µm in that time, about sixteen times the layer thickness. The intrinsic density, for a gap of 1.42 eV, comes out near 2×10⁶ cm⁻³. Call it n_i. Thermal generation changes the radiative rate by a fraction n_i²/n² and the rate through midgap traps by a fraction of about n_i/n. Even the larger of these is below 10⁻¹¹ at the peak, which is negligible here.

Q: I am less willing to grant a constant B. At 5×10¹⁷ cm⁻³ the light electrons in GaAs must be filling their band.

A: They are. In atomic units, with ħ = 1, the effective density of states of a parabolic band of mass m is

N = 2(mkT/2π)^(3/2).

For an electron mass of 0.067 this is 4.35×10¹⁷ cm⁻³ at 300 K, so n* is slightly larger than N and the electrons are no longer dilute. Emission conserves crystal momentum, so the rate is proportional to the sum over k of f_e(k)f_h(k), the product of the occupations. In a dilute gas each occupation is proportional to n and the sum goes as n². Once the low electron states fill, added electrons go to larger k, where holes are scarcer. The heavier holes also begin to fill their lowest states, just where most of the electrons are. Both effects make the sum grow more slowly than n².

With Fermi–Dirac occupations, a hole mass of 0.50 and a constant optical matrix element, B at n* is 0.938 of its dilute value. Adding a light-hole band of mass 0.08 with the same matrix element lowers this to about 0.90.

Q: Then your theorem fails, because B is no longer constant.

A: Its premise fails, and the condition for the peak must be derived again. Since η = B/(B + L) = 1/(1 + L/B), we now need the minimum of L/B. Set the derivative of ln L − ln B with respect to ln n to zero, and call β = d ln B/d ln n. Because dL/d ln n = Cn − A/n,

β = (Cn − A/n)/(Cn + A/n) = (Cn² − A)/(Cn² + A).

Multiply out and collect the terms in n²:

Cn² − A = βCn² + βA,
Cn²(1 − β) = A(1 + β),
n² = (A/C)(1 + β)/(1 − β).

The slope β is to be taken at the solution itself, and a solution needs |β| < 1. Filling makes β negative, so the peak moves to lower density. Here β = −0.058 at the shifted peak, and

n = 5×10¹⁷ × √(0.942/1.058) ≈ 4.72×10¹⁷ cm⁻³.

A direct search with the full B(n) gives the same position, with an efficiency of 0.979 in place of 0.980. The efficiency changes so little because the loss ratio L/B is itself only about 0.02.

Q: If you keep filling the bands, you get a laser. Where does your formula stop?

A: Stimulated emission can no longer be ignored once the electron and hole Fermi levels are separated by more than the gap. In the same band model this transparency density is 1.2×10¹⁸ cm⁻³ at 300 K. The peak lies at 0.42 of that value. The point at ten times n* lies well beyond it, so the efficiency of 0.908 on that side belongs to the formula and is not a prediction for the device.

The position of n* relative to transparency depends on material quality. With B and C fixed, raise A a hundredfold to 10⁸ s⁻¹. The formulas then give n* = 5×10¹⁸ cm⁻³ and η* = 2×10⁻¹⁰/(2.4×10⁻¹⁰) = 0.83. That density is above transparency, so the predicted peak lies outside the model's range.

Q: Real layers are doped. Then electrons and holes are not equal, and your polynomial has the wrong form.

A: Let the hole density be p = n + P, with P the acceptor density, and define the mean density s = (n + p)/2. For traps near midgap with equal electron and hole lifetimes τ, and carrier densities far above the intrinsic one, the trap rate is np/[τ(n + p)]. At n = p it becomes n/(2τ), which must equal An, so τ = 1/(2A). The three rates are then

trap: 2A np/(n + p) = A np/s,
radiative: B np,
Auger: np(C_e n + C_h p), with C_e + C_h = C.

Insert n = s − P/2 and p = s + P/2 into the Auger bracket:

C_e n + C_h p = Cs + (C_h − C_e)P/2.

The common factor np cancels from the efficiency, which leaves

η = B / [B + A/s + Cs + (C_h − C_e)P/2].

The last term does not depend on s. The peak is therefore at s = √(A/C), the old condition applied to the mean density. Since n must be positive, s exceeds P/2, and the peak exists only if P < 2√(A/C). For heavier doping η falls from the start as carriers are injected.

Q: So doping changes nothing but the label on the axis?

A: For the efficiency as a function of s, that is so if C_e = C_h, within the allowed range s > P/2. The current at a given s does change, because np = s² − P²/4. For P = 2×10¹⁷ cm⁻³ the peak then has n = 4×10¹⁷ cm⁻³ and p = 6×10¹⁷ cm⁻³, and its height is still 0.980. If the Auger process needs two holes and one electron, then C_h = C and C_e = 0. The densities at the peak are the same, but the denominator gains CP/2 = 4×10⁻¹³ cm³/s, and the height drops to 0.978. Unequal lifetimes would change the trap term and move the position as well.

Q: Electrons can also escape over the barrier. You set that aside at the beginning.

A: I estimate it with a barrier of 0.30 eV. At the edge of the cladding I give the electrons the same Fermi level and mass as in the layer, but a band edge 0.30 eV higher. With the Fermi level F measured from the band edge of the layer, their density there is n_b ≈ N exp[(F − 0.30 eV)/kT]. They diffuse across a cladding of thickness w to a contact that removes them:

J_leak = qDn_b/w.

With D = 25 cm²/s and w = 1 µm, the leakage at n* is 0.27 A/cm² at 300 K, or 0.17% of the 163 A/cm² that recombines. An electric field in the cladding would change this and is not included. Nor are the heavier electron mass and the side valleys just above the band edge of a real AlGaAs cladding. They can raise n_b, and with it the leakage, several times or more, so the leakage figures here and below, and the efficiencies that include them, belong to this simple band model.

Q: Would leakage push the peak down, as Auger recombination does?

A: Not with a barrier that stays 0.30 eV above the band edge of the layer at every density, but that assumption decides the answer. An additional loss that grows as nᵐ adds a term proportional to nᵐ⁻² to L. If m < 2 that term falls with density, so the minimum of the sum moves up; if m > 2 it moves down. (With a density-dependent B the dividing value is 2 + β, about 1.94 here.) With a fixed barrier and dilute electrons, n_b is proportional to n, so m = 1 and leakage acts like an addition to A. Filling makes m larger, but the numbers show the upward shift: with filling alone the peak is at 4.72×10¹⁷ cm⁻³, and with leakage added it is at 4.93×10¹⁷ cm⁻³. The efficiency is then 0.977.

A doped p-type cladding behaves differently. Away from the interface it is neutral, so its bands are tied to the hole Fermi level, and the barrier is set by the difference of the gaps and by the doping. If both Fermi levels are flat across the interface, n_b follows their separation and is proportional to np for dilute carriers. Then m = 2 in the dilute limit and about 2.4 at n*, and leakage pushes the peak down: for the same 0.27 A/cm² at n*, the peak lies near 4.6×10¹⁷ cm⁻³, with almost the same efficiency. The direction of the shift is therefore a property of the cladding model.

Q: A working emitter is hot. Repeat that at 400 K.

A: Two changes matter most in the model, while A and C are held fixed. First, B falls. For dilute carriers each occupation contains a factor n/N, and N is proportional to T^(3/2). The sum over k of the two Boltzmann factors grows as T^(3/2). Together,

B ∝ T^(3/2)/(T^(3/2))² = T^(−3/2),

which gives a factor (300/400)^(3/2) = 0.65. By itself this lowers the peak height to 1.30/(1.30 + 0.04) = 0.970 and leaves its position alone.

Second, leakage at n* rises to 4.3 A/cm², about sixteen times its value at 300 K. To express it as a trap-like coefficient, divide by qdn* = 1.6×10⁻⁶ C/cm². The result is 2.7×10⁶ s⁻¹, more than twice A itself. With filling and fixed-barrier leakage both included, the peak moves up to 7.8×10¹⁷ cm⁻³ and its efficiency is 0.936. With a neutral p-type cladding of the same leakage at n* and 300 K, and an acceptor density between 3×10¹⁷ and 3×10¹⁸ cm⁻³, it moves down instead, to between 3.6 and 4.0×10¹⁷ cm⁻³, with an efficiency of 0.93 to 0.94. Among filling, doping, leakage at 300 K and heating, heating lowers the internal efficiency most in this example.

Q: An efficiency of 98% still sounds too good. A plain GaAs chip does not send 98 photons out for every 100 electrons.

A: It does not, because most photons are trapped. For a refractive index of 3.6, light escapes through one flat face only within a cone with sin θ = 1/3.6. Its share of all directions is

e = (1 − cos θ)/2 = 0.0197,

with reflection inside the cone neglected. Suppose that a photon escapes with probability e, is reabsorbed in the layer with probability r, making a new pair, and is lost in all other cases. A pair yields an escaping photon at once with probability eη, and it yields a new pair with probability rη. Summing over generations,

η_ext = eη[1 + rη + (rη)² + …] = eη/(1 − rη).

Insert η = B/(B + L) and multiply numerator and denominator by B + L:

η_ext = eB / [(1 − r)B + L].

If e and r do not depend on n, the minimum of L again fixes the peak, at the same n*. Its height is 0.019 for r = 0 and 0.496 for r = 1 − e, the case in which every photon that does not escape is reabsorbed in the layer. A constant r is an idealization: filled bands absorb less, even below transparency. If photons can also be lost elsewhere, r then falls with density. With e fixed, (1 − r)B grows with density and the external peak moves below n*. If escape and reabsorption compete for the same photons, e rises as r falls, and the peak can move above n* instead.

Q: The density is the same, but is the current?

A: No. Reabsorption returns pairs, so the contacts need to supply only An + (1 − r)Bn² + Cn³. For r = 1 − e at n* the radiative part is 0.0197 × 5×10²⁵ = 9.8×10²³ cm⁻³/s, and the two losses add 1.0×10²⁴ cm⁻³/s. Multiplying the sum by qd gives about 6.4 A/cm² instead of 163 A/cm². Recycling does not reduce leakage at a given density, so the 0.27 A/cm² estimated at 300 K is no longer negligible: it is about 4% of this smaller current. A measured peak current also says little about A, B and C unless one knows how many photons are recycled.

Q: Then how should I place this example beside a real emitter?

A: The value of B and the order of magnitude of C are roughly typical of GaAs. The value of A describes a layer with good interfaces; poor ones can make it far larger, with the consequence we saw for 10⁸ s⁻¹. A current density of order 100 A/cm² is within reach of a power emitter. The assumption that matters most for the light leaving the device is that an emitted photon counts as useful. For a flat face, with leakage, band filling and reflection inside the escape cone left out, it changes 0.98 into something between 0.02 and 0.50, depending on reabsorption. Reflection at an uncoated face lowers e to about 0.013 and the range to between 0.013 and 0.40. Shaped or roughened surfaces raise e and change that range.

The estimates also omit light holes, narrowing of the gap, the Coulomb attraction between electrons and holes, the density dependence of C and the temperature dependence of A and C. The third digit of any efficiency here is useful for comparing cases within the model, not for predicting a device. The full set of values is in the numerical output.

Q: So what may I use as a design rule?

A: If electrons and holes have equal densities, A and C are constant, B varies slowly with density, leakage is small beside the trap and Auger losses, and n* lies below transparency, aim for the density at which trap and Auger losses are equal. This is a rule for the internal efficiency. It carries over to the light leaving the device only if escape and reabsorption hardly depend on density: over the range of interest r must change by much less than L/B, which is only about 0.02 at the peak here. Since η_ext = e/(1 − r + L/B), the relative change of e must also be much less than (L/B)/(1 − r + L/B), which is again about 0.02 when there is no reabsorption. Lowering A at fixed B and C raises the peak and moves it to lower density and lower current. Lowering C at fixed A and B raises it just as much for the same factor, but moves it to higher density, where filling and stimulated emission must be checked again.

Values computed for the example and the checks

```
A: 1e+06 1/s
B (dilute, 300 K): 2e-10 cm^3/s
C: 4e-30 cm^6/s
layer thickness: 200 nm
electron mass: 0.067 electron masses
hole mass: 0.5 electron masses
gap: 1.42 eV
barrier: 0.3 eV
refractive index: 3.6
sqrt(A C): 2e-12 cm^3/s
peak density: 5e+17 cm^-3
peak density, converted: 5e-07 per cubic angstrom
peak efficiency: 0.9804
trap rate at peak: 5e+23 cm^-3/s
radiative rate at peak: 5e+25 cm^-3/s
Auger rate at peak: 5e+23 cm^-3/s
peak current density: 163.4 A/cm^2
efficiency at peak density / 10: 0.9083
efficiency at peak density * 10: 0.9083
random test, worst relative position error: 1.242e-06
random test, worst relative height error: 2.598e-14
C times 0.25, peak density: 1e+18 cm^-3
C times 0.25, peak efficiency: 0.9901
C times 4, peak density: 2.5e+17 cm^-3
C times 4, peak efficiency: 0.9615
conduction effective density: 4.352e+17 cm^-3
B factor from filling at n*: 0.9381
filling: slope d ln B / d ln n at its peak: -0.05815
filling: peak density: 4.717e+17 cm^-3
filling: peak efficiency: 0.9792
transparency density: 1.199e+18 cm^-3
acceptor doping: 2e+17 cm^-3
doped, balanced Auger: electron density: 4e+17 cm^-3
doped, balanced Auger: efficiency: 0.9804
doped, hole-only Auger: electron density: 4e+17 cm^-3
doped, hole-only Auger: efficiency: 0.9785
cladding diffusion constant: 25 cm^2/s
cladding thickness: 1 um
leakage at n*, 300 K: 0.2726 A/cm^2
leakage at n*, 400 K: 4.317 A/cm^2
dilute B factor, 400 K over 300 K: 0.6495
filling+leakage, 300 K: peak density: 4.934e+17 cm^-3
filling+leakage, 300 K: efficiency: 0.9774
filling+leakage, 400 K: peak density: 7.839e+17 cm^-3
filling+leakage, 400 K: efficiency: 0.9355
photon escape probability: 0.01968
external peak, no reabsorption: 0.01929
external peak, full reabsorption: 0.4959
carrier lifetime at peak: 9.804 ns
ambipolar diffusion constant: 10 cm^2/s
diffusion length at peak: 3.131 um
intrinsic density: 2.322e+06 cm^-3
```
